\section{Polar optical phonon scattering in the strict two-dimensional limit}

A carrier in the lowest subband of a quantum well emits or absorbs longitudinal optical (LO) phonons through the electric field that accompanies them. This section derives both rates in closed form for a well of vanishing width, and then the factor by which a finite width lowers the onset of emission. SI units are used throughout.

\subsection{Premises and conventions}

\begin{enumerate}
\item The carrier has charge $-e$ and an isotropic parabolic band of mass $m$. Its in-plane wave vector is $\mathbf k$, and its kinetic energy $E=\hbar^2k^2/2m$ is counted from the bottom of the lowest subband.
\item The phonons are those of a uniform bulk crystal of volume $\Omega=A L_z$. They form one LO branch of constant angular frequency $\omega$. Well and barriers share the static and high-frequency relative permittivities $\varepsilon_s$ and $\varepsilon_\infty$, with $\varepsilon_s>\varepsilon_\infty$, and the LO branch accounts for the whole difference between them.
\item The phonons are in thermal equilibrium at temperature $T$, with mean occupation $N=[\exp(\hbar\omega/k_BT)-1]^{-1}$.
\item The carrier density is so low that final states are empty and the carriers do not screen the interaction.
\item The coupling is treated to lowest order by Fermi's golden rule. Final energies are then resolved on the scale $\hbar\omega$ if the rate $W$ obeys $W\ll\omega$.
\end{enumerate}

A three-dimensional phonon wave vector is written $\mathbf Q=(\mathbf q,q_z)$, with $\mathbf q$ in the plane of the well. The complete elliptic integral is written as a function of its modulus,
\begin{equation}
K(r)=\int_0^{\pi/2}\frac{d\varphi}{\sqrt{1-r^2\sin^2\varphi}},\qquad 0\le r<1 .
\label{eq:K}
\end{equation}
The dimensionless Fr\"ohlich constant is
\begin{equation}
\alpha=\frac{e^2}{4\pi\varepsilon_0\hbar}\,\frac1\kappa\sqrt{\frac{m}{2\hbar\omega}},
\qquad \frac1\kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.
\label{eq:alpha}
\end{equation}

\subsection{The coupling strength}

The interaction is linear in the phonon operators and, by translational symmetry, has the form
\begin{equation}
H_{\rm int}=\sum_{\mathbf Q}\left(M_Q\,a_{\mathbf Q}e^{i\mathbf Q\cdot\mathbf r}
+M_Q^*\,a^\dagger_{\mathbf Q}e^{-i\mathbf Q\cdot\mathbf r}\right).
\end{equation}
The magnitude of $M_Q$ follows from the energy of two carriers held fixed at $\mathbf r_1$ and $\mathbf r_2$. With $\rho_{\mathbf Q}=e^{i\mathbf Q\cdot\mathbf r_1}+e^{i\mathbf Q\cdot\mathbf r_2}$, completing the square for one mode gives
\begin{equation}
\begin{split}
&\hbar\omega\,a^\dagger a+M\rho\,a+M^*\rho^*a^\dagger\\
&\quad=\hbar\omega\left(a^\dagger+\frac{M\rho}{\hbar\omega}\right)
\left(a+\frac{M^*\rho^*}{\hbar\omega}\right)-\frac{|M|^2|\rho|^2}{\hbar\omega}.
\end{split}
\end{equation}
The shifted operators obey the same commutation relation as $a$ and $a^\dagger$, so the first term has the eigenvalues $0,\hbar\omega,2\hbar\omega,\dots$ and the ground-state energy is the last term. Since $|\rho_{\mathbf Q}|^2=2+2\cos\mathbf Q\cdot\mathbf R$ with $\mathbf R=\mathbf r_1-\mathbf r_2$, the part that depends on the separation is
\begin{equation}
U_{\rm ph}(\mathbf R)=-\frac{2}{\hbar\omega}\sum_{\mathbf Q}|M_Q|^2\cos\mathbf Q\cdot\mathbf R .
\label{eq:Uph}
\end{equation}

The same energy is known from electrostatics. The repulsion is $e^2/(4\pi\varepsilon_0\varepsilon_\infty R)$ if the lattice is held rigid and $e^2/(4\pi\varepsilon_0\varepsilon_sR)$ if it relaxes. The lattice contributes the difference, which the Fourier representation $1/(4\pi R)=\Omega^{-1}\sum_{\mathbf Q}Q^{-2}\cos\mathbf Q\cdot\mathbf R$ turns into
\begin{equation}
U_{\rm ph}(\mathbf R)=-\frac{e^2}{\varepsilon_0\kappa\,\Omega}\sum_{\mathbf Q}\frac{\cos\mathbf Q\cdot\mathbf R}{Q^2}.
\end{equation}
Equality with (\ref{eq:Uph}) for all $\mathbf R$ requires
\begin{equation}
|M_Q|^2=\frac{e^2\hbar\omega}{2\varepsilon_0\kappa\,\Omega\,Q^2}.
\label{eq:M}
\end{equation}

\subsection{Reduction to the plane}

The carrier states are $\psi_{\mathbf k}=A^{-1/2}e^{i\mathbf k\cdot\boldsymbol\rho}\phi(z)$ with a normalized envelope $\phi$. Emission takes $\mathbf k$ to $\mathbf k'=\mathbf k-\mathbf q$, absorption takes it to $\mathbf k'=\mathbf k+\mathbf q$. The squared matrix elements, averaged over the thermal distribution, are
\begin{equation}
|M_Q|^2\,|I(q_z)|^2\times\begin{cases}N+1&\text{(emission)}\\ N&\text{(absorption)}\end{cases}
\end{equation}
where
\begin{equation}
I(q_z)=\int|\phi(z)|^2e^{iq_zz}\,dz .
\end{equation}

The in-plane wave vector is conserved, while $q_z$ is free. Phonons with different $q_z$ lead to different final states of the lattice, so their probabilities add. The sum over $q_z$ becomes $(L_z/2\pi)\int dq_z$. The integral needed is the inverse of the elementary transform
\begin{equation}
\int_{-\infty}^{\infty}\frac{\pi}{q}e^{-q|z|}e^{-iq_zz}\,dz=\frac{2\pi}{q^2+q_z^2},
\end{equation}
namely
\begin{equation}
\int_{-\infty}^{\infty}\frac{e^{iq_zz}}{q^2+q_z^2}\,dq_z=\frac{\pi}{q}e^{-q|z|}.
\end{equation}
Writing $|I|^2$ as a double integral over $z$ and $z'$ and using this result, one finds
\begin{equation}
\sum_{q_z}|M_Q|^2|I(q_z)|^2=\frac{e^2\hbar\omega}{4\varepsilon_0\kappa A}\,\frac{F(q)}{q},
\label{eq:M2D}
\end{equation}
with the form factor
\begin{equation}
F(q)=\iint|\phi(z)|^2|\phi(z')|^2e^{-q|z-z'|}\,dz\,dz' .
\label{eq:F}
\end{equation}
The exponential is below one wherever $z\ne z'$, so $F(q)<1$ for $q>0$ and any envelope of finite width. The strict two-dimensional limit is $|\phi(z)|^2\to\delta(z)$ with the carrier confined to one subband. In that limit $F=1$, and the squared coupling falls as $1/q$ instead of $1/Q^2$.

\subsection{The golden rule}

Let $\nu=N+1$ for emission and $\nu=N$ for absorption, and let $E'$ be the final kinetic energy, equal to $E-\hbar\omega$ or $E+\hbar\omega$. With $\sum_{\mathbf k'}\to A/(2\pi)^2\int d^2k'$ the rate is
\begin{equation}
W=\frac{2\pi}{\hbar}\,\nu\,\frac{e^2\hbar\omega}{4\varepsilon_0\kappa}
\int\frac{d^2k'}{(2\pi)^2}\,\frac{F(|\mathbf k-\mathbf k'|)}{|\mathbf k-\mathbf k'|}\,
\delta\!\left(\frac{\hbar^2k'^2}{2m}-E'\right).
\end{equation}
For $E'>0$ the radial integral is carried out with
\begin{equation}
\int_0^\infty k'\,dk'\,\delta\!\left(\frac{\hbar^2k'^2}{2m}-E'\right)=\frac{m}{\hbar^2},
\end{equation}
which also fixes $k'=\sqrt{2mE'}/\hbar$. What remains is an integral over the angle $\theta$ between $\mathbf k$ and $\mathbf k'$, with prefactor
\begin{equation}
\frac{2\pi}{\hbar}\,\frac{e^2\hbar\omega}{4\varepsilon_0\kappa}\,\frac{1}{4\pi^2}\,\frac{m}{\hbar^2}
=\frac{m\omega}{2\hbar^2}\,\frac{e^2}{4\pi\varepsilon_0\kappa}
=\frac{\alpha\omega q_0}{2},\qquad q_0=\sqrt{\frac{2m\omega}{\hbar}} .
\end{equation}
The last step inserts $e^2/(4\pi\varepsilon_0\kappa)=\alpha\hbar\sqrt{2\hbar\omega/m}$ from (\ref{eq:alpha}). The wave number $q_0$ is that of a carrier with kinetic energy $\hbar\omega$. Hence
\begin{equation}
W=\frac{\alpha\omega q_0}{2}\,\nu\int_0^{2\pi}\frac{F(q)}{q}\,d\theta,
\qquad q=\sqrt{k^2+k'^2-2kk'\cos\theta}.
\label{eq:Wgeneral}
\end{equation}

\subsection{The angular integral}

Set $F=1$. Let $k_>$ and $k_<$ be the larger and the smaller of $k$ and $k'$, and let $r=k_</k_>$. Because $k'^2=k^2\mp q_0^2$ with $q_0>0$, the two wave numbers differ and $r<1$. The binomial series
\begin{equation}
(1-x)^{-1/2}=\sum_{n=0}^\infty c_nx^n,\qquad c_n=\frac{1}{4^n}\binom{2n}{n},
\end{equation}
converges absolutely for $|x|<1$. It is applied to each factor of
\begin{equation}
\frac{1}{\sqrt{1+r^2-2r\cos\theta}}=(1-re^{i\theta})^{-1/2}(1-re^{-i\theta})^{-1/2}
=\sum_{n,l}c_nc_l\,r^{n+l}e^{i(n-l)\theta}.
\end{equation}
The double series converges uniformly in $\theta$ and may be integrated term by term. The terms with $n\ne l$ vanish, which leaves
\begin{equation}
\int_0^{2\pi}\frac{d\theta}{\sqrt{1+r^2-2r\cos\theta}}=2\pi\sum_{n=0}^\infty c_n^2r^{2n}.
\end{equation}
The same series represents $K$. Expanding the integrand of (\ref{eq:K}) and using Wallis's integral $\int_0^{\pi/2}\sin^{2n}\varphi\,d\varphi=(\pi/2)c_n$ gives
\begin{equation}
K(r)=\frac{\pi}{2}\sum_{n=0}^\infty c_n^2r^{2n}.
\end{equation}
Comparison of the two sums yields
\begin{equation}
\int_0^{2\pi}\frac{d\theta}{q}=\frac{4}{k_>}\,K\!\left(\frac{k_<}{k_>}\right).
\label{eq:angle}
\end{equation}

\subsection{The two rates}

From (\ref{eq:Wgeneral}) and (\ref{eq:angle}), $W=2\alpha\omega\nu\,(q_0/k_>)K(k_</k_>)$. In emission the initial wave number is the larger one, so $q_0/k_>=\sqrt{\hbar\omega/E}$ and $k_</k_>=\sqrt{(E-\hbar\omega)/E}$. For $E>\hbar\omega$ this gives
\begin{equation}
W_{\rm em}=2\alpha\omega(N+1)\sqrt{\frac{\hbar\omega}{E}}\;
K\!\left(\sqrt{1-\frac{\hbar\omega}{E}}\right),
\label{eq:Wem}
\end{equation}
and $W_{\rm em}=0$ for $E<\hbar\omega$, where no final state conserves energy. In absorption the final wave number is the larger one, and for every $E\ge0$
\begin{equation}
W_{\rm abs}=2\alpha\omega N\sqrt{\frac{\hbar\omega}{E+\hbar\omega}}\;
K\!\left(\sqrt{\frac{E}{E+\hbar\omega}}\right).
\label{eq:Wabs}
\end{equation}

Both rates are governed by one function. Moving the square roots in front of $K$ under the integral (\ref{eq:K}) gives
\begin{equation}
W_{\rm em}=2\alpha\omega(N+1)\,G\!\left(\frac{E}{\hbar\omega}\right),\qquad
W_{\rm abs}=2\alpha\omega N\,G\!\left(\frac{E}{\hbar\omega}+1\right),
\end{equation}
where
\begin{equation}
G(s)=\int_0^{\pi/2}\frac{d\varphi}{\sqrt{s\cos^2\varphi+\sin^2\varphi}} .
\end{equation}
Three consequences follow.

First, the integrand of $G$ decreases as $s$ grows. The emission rate is therefore largest just above threshold and falls with energy, and the absorption rate is largest at $E=0$.

Second, $W_{\rm abs}(E)/W_{\rm em}(E+\hbar\omega)=N/(N+1)=e^{-\hbar\omega/k_BT}$. This is detailed balance between two energies at which the density of states of a parabolic two-dimensional band is the same.

Third, $G(1)=\pi/2$, so emission switches on with a finite step,
\begin{equation}
\lim_{E\downarrow\hbar\omega}W_{\rm em}=\pi\alpha\omega(N+1).
\label{eq:step}
\end{equation}
The step is finite because the density of final states is constant down to the subband edge and the phonon wave number at threshold, $q_0$, is not zero. Absorption starts from $\pi\alpha\omega N$ at $E=0$.

\subsection{Finite width}

For a well of finite width the form factor stays inside the angular integral (\ref{eq:Wgeneral}). Since $F<1$, it lowers both intrasubband rates at every energy at which they are nonzero. At the emission threshold $k'\to0$, so $q\to q_0$ for all angles. The integral tends to $2\pi F(q_0)/q_0$, and the step becomes
\begin{equation}
\lim_{E\downarrow\hbar\omega}W_{\rm em}=\pi\alpha\omega(N+1)\,F(q_0).
\label{eq:stepF}
\end{equation}

For infinitely high barriers at $z=0$ and $z=L$ the lowest envelope gives $|\phi|^2=\rho(s)/L$, with $s=z/L$ and $\rho(s)=2\sin^2\pi s=1-\cos2\pi s$. Put $u=qL$ and define
\begin{equation}
g(s)=\int_0^1\rho(s')e^{-u|s-s'|}\,ds' .
\end{equation}
Two differentiations show that $g''-u^2g=-2u\rho$. The solution symmetric about the centre of the well is
\begin{equation}
g(s)=\frac2u-\frac{2u\cos2\pi s}{u^2+4\pi^2}+C\left(e^{-us}+e^{-u(1-s)}\right).
\end{equation}
At $s=0$ the definition of $g$ implies $g'(0)=u\,g(0)$, which fixes
\begin{equation}
C=-\frac1u+\frac{u}{u^2+4\pi^2}=-\frac{4\pi^2}{u(u^2+4\pi^2)} .
\end{equation}
The form factor is $F=\int_0^1\rho g\,ds$. The first two terms of $g$ contribute $2/u$ and $u/(u^2+4\pi^2)$. Each of the two exponentials has the integral
\begin{equation}
\int_0^1(1-\cos2\pi s)e^{-us}\,ds=\frac{4\pi^2(1-e^{-u})}{u(u^2+4\pi^2)},
\end{equation}
and therefore
\begin{equation}
F=\frac2u+\frac{u}{u^2+4\pi^2}-\frac{2(4\pi^2)^2(1-e^{-u})}{u^2(u^2+4\pi^2)^2},\qquad u=qL .
\label{eq:Fwell}
\end{equation}

\subsection{Numerical illustration: a CdTe well}

Consider a CdTe well at $T=300$~K. Values compiled by Rakita (2019) for 300~K are $\varepsilon_s=10.2$, $\varepsilon_\infty=7.2$ and an LO wavenumber of $168~\mathrm{cm}^{-1}$. The carrier mass is an assumed parameter, $m=0.1\,m_e$ with $m_e$ the free-electron mass, and infinitely high barriers are assumed. The rates below are thus those of a model well.

The phonon energy is $\hbar\omega=20.8$~meV, the angular frequency is $\omega=31.6~\mathrm{ps}^{-1}$ and the occupation is $N=0.808$. Equation (\ref{eq:alpha}) gives $\alpha=0.330$.

For a width $L=10$~nm, $q_0L=2.34$ and (\ref{eq:Fwell}) gives $F(q_0)=0.652$. The second subband lies $3\pi^2\hbar^2/(2mL^2)=113$~meV above the first. A carrier with $E=50$~meV reaches $70.8$~meV by absorption, which is below the second subband, so its scattering stays within the lowest one. The strict-limit column uses (\ref{eq:Wem}), (\ref{eq:Wabs}) and (\ref{eq:step}); the other column uses (\ref{eq:Wgeneral}) and (\ref{eq:stepF}) with the form factor (\ref{eq:Fwell}).

\begin{center}
\begin{tabular}{lcc}
\hline
Rate in $\mathrm{ps}^{-1}$ & strict limit & $L=10$~nm\\
\hline
Emission step at $E=\hbar\omega$ & $59.3$ & $38.7$\\
$W_{\rm em}$ at $E=50$~meV & $47.1$ & $29.8$\\
$W_{\rm abs}$ at $E=50$~meV & $19.1$ & $11.9$\\
\hline
\end{tabular}
\end{center}

These values also test the fifth premise. By (\ref{eq:step}) the ratio of the step to $\omega$ is $\pi\alpha(N+1)=1.87$ in the strict limit, and the form factor lowers it to $1.22$. Both exceed one, so the condition $W\ll\omega$ is not met in this model well. The entries of the table are the lowest-order rates, linear in $\alpha$, and cannot be read as the inverse lifetimes of carriers with sharply resolved energies.